# Collinear Auger and impact-ionisation processes in gapless Dirac bands: a program that tests the result

```python
"""
Result under test: for bands E = +/- hbar v |k|, every two-electron process that
changes the number of conduction electrons by one has collinear wavevectors.
Electron impact ionisation: conduction k1 + valence k2 -> conduction p + q.
r = -k2 is the hole wavevector, so k1 = p + q + r.
excess = final energy minus initial energy, at conserved total wavevector.
Unless a unit is given, hbar v = 1 and, except for the random 3D processes, |k1| = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import ellipe, ellipkm1

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def bands(k):
    """Valence and conduction energies by diagonalising sigma.k."""
    energy = np.linalg.eigvalsh(np.einsum('...i,iab->...ab', k, PAULI))
    return energy[..., 0], energy[..., 1]


def length(k):
    return np.linalg.norm(k, axis=-1)


# --- Energy excess of random momentum-conserving processes in 3D ---
p, q, r = rng.normal(size=(3, 40000, 3))
k1 = p + q + r
electron_excess = bands(p)[1] + bands(q)[1] - bands(k1)[1] - bands(-r)[0]
# Hole process: valence p + valence q -> valence k1 + conduction (-r)
hole_excess = bands(k1)[0] + bands(-r)[1] - bands(p)[0] - bands(q)[0]
angle_sum = np.zeros(len(p))
for vector in (p, q, r):
    theta = np.arctan2(length(np.cross(vector, k1)), np.sum(vector * k1, axis=1))
    angle_sum += length(vector) * (1 - np.cos(theta))
identity_error = np.max(np.abs(electron_excess - angle_sum))
assert identity_error < 1e-10
assert np.allclose(hole_excess, angle_sum, atol=1e-10)
assert electron_excess.min() > 0

# --- Collinear splits do conserve energy ---
direction = rng.normal(size=(2000, 3))
direction /= length(direction)[:, None]
parts = rng.dirichlet([1, 1, 1], size=2000)
collinear = [parts[:, i, None] * direction for i in range(3)]
collinear_excess = (bands(collinear[0])[1] + bands(collinear[1])[1]
                    - bands(sum(collinear))[1] - bands(-collinear[2])[0])
assert np.max(np.abs(collinear_excess)) < 1e-12

# --- Number-conserving intraband scattering can turn by 90 degrees ---
before = np.array([[1., 0, 0], [-1., 0, 0]])
after = np.array([[0, 1., 0], [0, -1., 0]])
assert np.allclose(before.sum(0), after.sum(0))
assert np.isclose(bands(before)[1].sum(), bands(after)[1].sum())

# --- Example inputs ---
speed = 1.0e6                         # m/s
energy_1 = 0.6                        # eV
product_energy = np.array([0.3, 0.2, 0.1])   # eV: electron, electron, hole
lifetime = 50e-15                     # s
bond = 0.142                          # nm
permittivity = 4.0
temperature = 300.0                   # K
fraction = product_energy / energy_1
assert np.isclose(fraction.sum(), 1)
hbar_v = const.hbar * speed / const.e * 1e9   # eV nm
k_initial = energy_1 / hbar_v                 # 1/nm
broadening = const.hbar / lifetime / const.e  # eV
d = broadening / energy_1


# --- Largest angle at a given excess, tested by minimising over the rest ---
def largest_angle(size, excess):
    return np.arccos(1 - excess * (2 * (1 - size) + excess) / (2 * size))


angles = largest_angle(fraction, d)
unit_k1 = np.array([1., 0.])
for size, angle in zip(fraction, angles):
    fixed = size * np.array([np.cos(angle), np.sin(angle)])

    def total_excess(other):
        return size + length(other) + length(unit_k1 - fixed - other) - 1

    least = min(minimize(total_excess, rng.normal(size=2), method='Nelder-Mead',
                         options={'xatol': 1e-10, 'fatol': 1e-12,
                                  'maxiter': 4000}).fun for _ in range(4))
    assert abs(least - d) < 1e-6
half_width = 0.5 * np.sqrt((1 + d)**2 - 1) * k_initial   # 1/nm


# --- Control: energy proportional to k**s with s different from 1 ---
def bent_excess(y, s):
    vectors = np.array([[fraction[0], y], [fraction[1], -y], [fraction[2], 0]])
    return np.sum(length(vectors)**s) - 1


opening = brentq(bent_excess, 0, 1, args=(1.1,))
opening_angle = np.degrees(np.arctan2(opening, fraction[0]))
assert opening_angle > 5
sublinear = length(p)**0.9 + length(q)**0.9 + length(r)**0.9 - length(k1)**0.9
assert sublinear.min() > 0 and bent_excess(0, 0.9) > 0

# --- 2D volume of final states (p, q) with excess below a small limit ---
limit, samples = 1e-3, 2_000_000
half_height = 0.5 * np.sqrt((1 + limit)**2 - 1)
px, qx = rng.uniform(-limit / 2, 1 + limit / 2, size=(2, samples))
py, qy = rng.uniform(-half_height, half_height, size=(2, samples))
sample_excess = (np.hypot(px, py) + np.hypot(qx, qy)
                 + np.hypot(1 - px - qx, py + qy) - 1)
box = ((1 + limit) * 2 * half_height)**2
volume_slope = box * np.mean(sample_excess < limit) / limit
slope_formula = 4 * np.pi**2 / 105
# Tolerance covers sampling noise and the first correction in the limit
assert abs(volume_slope / slope_formula - 1) < 0.012


# --- Spinor overlaps from eigenvectors ---
def spinor(angle, band):
    k = np.array([np.cos(angle), np.sin(angle), 0])
    return np.linalg.eigh(np.einsum('i,iab->ab', k, PAULI))[1][:, band]


pair_overlap = abs(np.vdot(spinor(0.4, 1), spinor(0.4 + np.pi, 0)))**2
assert np.isclose(pair_overlap, 1)
for turn in (0.3, 1.2, 2.5):
    cross_band = abs(np.vdot(spinor(0.4, 1), spinor(0.4 + turn, 0)))**2
    same_band = abs(np.vdot(spinor(0.4, 1), spinor(0.4 + turn, 1)))**2
    assert np.isclose(cross_band, (1 - np.cos(turn)) / 2)
    assert np.isclose(same_band, (1 + np.cos(turn)) / 2)

# --- Neglected effect: trigonal warping, both electrons in one valley ---
hopping = 2 * hbar_v / (3 * bond)     # eV
neighbours = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                              [-np.sqrt(3) / 2, -0.5]])
dirac_point = np.array([4 * np.pi / (3 * np.sqrt(3) * bond), 0])


def lattice_energy(k):
    return hopping * np.abs(np.exp(1j * (k + dirac_point) @ neighbours.T).sum(-1))


def warping_excess(k_size):
    phi = np.linspace(0, 2 * np.pi, 721)
    k = k_size * np.stack([np.cos(phi), np.sin(phi)], axis=1)
    return (lattice_energy(fraction[0] * k) + lattice_energy(fraction[1] * k)
            + lattice_energy(-fraction[2] * k) - lattice_energy(k))


warping = warping_excess(k_initial)
small_k = k_initial / 20
warping_weight = 1 - fraction[0]**2 - fraction[1]**2 + fraction[2]**2
leading_warping = hbar_v * small_k**2 * bond / 4 * warping_weight
assert abs(warping_excess(small_k).max() / leading_warping - 1) < 0.03
assert warping.min() < 0 < warping.max()

# --- Neglected effect: exchange with the filled valence band ---
coupling = const.fine_structure * const.c / (speed * permittivity)


def exchange_shift(k, cutoff=200.0):
    """Half the change of band separation, in units of hbar v |k1|."""
    def radial(x):
        complement = ((k - x) / (k + x))**2
        m = 4 * k * x / (k + x)**2
        first, second = ellipkm1(complement), ellipe(m)
        return x * 4 / (k + x) * (2 * (first - second) / m - first)
    edges = [0, k, 2 * k, 10 * k, cutoff]
    integral = sum(quad(radial, a, b, limit=200)[0]
                   for a, b in zip(edges[:-1], edges[1:]))
    return coupling / (4 * np.pi) * integral


# Check the reduced angular integral against direct integration
k_test, x_test = 0.7, 1.9
direct = quad(lambda t: np.cos(t) / np.sqrt(k_test**2 + x_test**2
              - 2 * k_test * x_test * np.cos(t)), 0, 2 * np.pi)[0]
m_test = 4 * k_test * x_test / (k_test + x_test)**2
K_test, E_test = ellipkm1(1 - m_test), ellipe(m_test)
reduced = 4 / (k_test + x_test) * (2 * (K_test - E_test) / m_test - K_test)
assert np.isclose(direct, reduced, rtol=1e-8)
exchange_excess = energy_1 * (sum(exchange_shift(f) for f in fraction)
                              - exchange_shift(1.0))
entropy = -np.sum(fraction * np.log(fraction))
exchange_formula = energy_1 * coupling / 4 * entropy
assert abs(exchange_excess / exchange_formula - 1) < 2e-3

# --- Thermal occupation for an undoped sheet ---
thermal_energy = const.k * temperature / const.e
occupation = 1 / (np.exp(product_energy / thermal_energy) + 1)
statistical_factor = np.prod(1 - occupation)

print(f"speed v = {speed:.1e} m/s")
print(f"hbar v = {hbar_v:.4f} eV nm")
print(f"initial electron energy = {energy_1:.2f} eV")
print(f"initial wavevector k1 = {k_initial:.4f} 1/nm")
for name, e, f, angle in zip(("electron p", "electron q", "hole r"),
                             product_energy, fraction, angles):
    print(f"{name}: energy = {e:.2f} eV, wavevector = {f * k_initial:.4f} 1/nm")
    print(f"{name}: largest angle at excess hbar/tau = {np.degrees(angle):.1f} deg")
print(f"valence electron k2 along k1 = {-fraction[2] * k_initial:.4f} 1/nm")
print(f"random processes tested = {len(p)}")
print(f"largest error of angle identity (hbar v = 1) = {identity_error:.1e}")
print(f"lifetime tau = {lifetime * 1e15:.0f} fs")
print(f"path v tau = {speed * lifetime * 1e9:.0f} nm")
print(f"broadening hbar/tau = {broadening:.4f} eV")
print(f"relative excess d/|k1| = {d:.4f}")
print(f"ellipse half-width = {half_width:.4f} 1/nm")
print(f"angle of p allowed for energy ~ k^1.1 = {opening_angle:.1f} deg")
print(f"collinear excess for energy ~ k^0.9 (k1 = 1) = {bent_excess(0, 0.9):.4f}")
print(f"state volume/(|k1|^3 d), sampled = {volume_slope:.4f}")
print(f"state volume/(|k1|^3 d), formula = {slope_formula:.4f}")
print(f"sampling limit d/|k1| = {limit:.0e}; samples = {samples}")
print(f"valence(-n)-conduction(n) squared overlap = {pair_overlap:.4f}")
print(f"bond length = {bond:.3f} nm; hopping = {hopping:.3f} eV")
print(f"warping excess, lowest direction = {warping.min():.4f} eV")
print(f"warping excess, highest direction = {warping.max():.4f} eV")
print(f"background permittivity = {permittivity:.1f}")
print(f"coupling alpha = {coupling:.4f}")
print(f"sum f ln(1/f) = {entropy:.4f}")
print(f"exchange excess, quadrature = {exchange_excess:.4f} eV")
print(f"exchange excess, formula = {exchange_formula:.4f} eV")
print(f"exchange excess / broadening = {exchange_excess / broadening:.2f}")
print(f"temperature = {temperature:.0f} K; kT = {thermal_energy:.5f} eV")
print(f"thermal statistical factor = {statistical_factor:.4f}")
print("all good")
```

Printed output:

```
speed v = 1.0e+06 m/s
hbar v = 0.6582 eV nm
initial electron energy = 0.60 eV
initial wavevector k1 = 0.9116 1/nm
electron p: energy = 0.30 eV, wavevector = 0.4558 1/nm
electron p: largest angle at excess hbar/tau = 12.2 deg
electron q: energy = 0.20 eV, wavevector = 0.3039 1/nm
electron q: largest angle at excess hbar/tau = 17.2 deg
hole r: energy = 0.10 eV, wavevector = 0.1519 1/nm
hole r: largest angle at excess hbar/tau = 27.3 deg
valence electron k2 along k1 = -0.1519 1/nm
random processes tested = 40000
largest error of angle identity (hbar v = 1) = 5.6e-15
lifetime tau = 50 fs
path v tau = 50 nm
broadening hbar/tau = 0.0132 eV
relative excess d/|k1| = 0.0219
ellipse half-width = 0.0960 1/nm
angle of p allowed for energy ~ k^1.1 = 21.9 deg
collinear excess for energy ~ k^0.9 (k1 = 1) = 0.1073
state volume/(|k1|^3 d), sampled = 0.3774
state volume/(|k1|^3 d), formula = 0.3760
sampling limit d/|k1| = 1e-03; samples = 2000000
valence(-n)-conduction(n) squared overlap = 1.0000
bond length = 0.142 nm; hopping = 3.090 eV
warping excess, lowest direction = -0.0119 eV
warping excess, highest direction = 0.0140 eV
background permittivity = 4.0
coupling alpha = 0.5469
sum f ln(1/f) = 1.0114
exchange excess, quadrature = 0.0830 eV
exchange excess, formula = 0.0830 eV
exchange excess / broadening = 6.30
temperature = 300 K; kT = 0.02585 eV
thermal statistical factor = 0.9791
all good
```
